# Coherency strain and the stability limit of an isotropic alloy

A binary substitutional alloy has atomic fraction $c$ of solute and mean composition $c_0$. Its lattice parameter depends on composition, so if the lattice stays continuous while solute gathers in some places and leaves others, the crystal is strained. The problem is to find how this strain alters the condition for a uniform alloy to be unstable against small changes of composition.

**Conventions and assumptions.** Let $\delta c=c-c_0$. The stress-free crystal at $c_0$ is the reference for strain, and $\eta=d\ln a/dc$ is taken at $c_0$, with $a$ the lattice parameter. The alloy is elastically isotropic, with Young modulus $E$ and Poisson ratio $\nu$, and its lattice contains no misfit dislocations. Strains are small, and mechanical equilibrium is reached much faster than diffusion. The body is free of external load and much larger than the distance over which $c$ varies. Except where a thin plate is considered in (h), we treat its interior, far from free surfaces, and take $\delta c$ and the displacement $\mathbf u$ as periodic. Solute is conserved: $\langle\delta c\rangle=0$, where the brackets denote a volume average.

The chemical free energy per volume is $f(c,T)$. A composition gradient adds $\kappa|\nabla c|^2$ per volume, with $\kappa>0$. Primes denote derivatives with respect to $c$, taken at $c_0$ unless an argument is shown.

## (a) Without strain, when is the alloy unstable?

Find the free-energy change for $\delta c=A\cos kx$ to second order in $A$, ignoring elasticity.

**Solution.** Expand the chemical term:

$$\langle f(c)\rangle-f(c_0)=f'\langle\delta c\rangle+\tfrac12 f''\langle\delta c^2\rangle+\dots$$

The first term vanishes because solute is conserved. Since $\langle\cos^2kx\rangle=\tfrac12$, the second is $f''A^2/4$. The gradient term is $\kappa k^2A^2\langle\sin^2kx\rangle=\kappa k^2A^2/2$. Together,

$$\Delta F_{\rm chem}=\frac{A^2}{4}\left(f''+2\kappa k^2\right).$$

The gradient term penalizes short waves, so long waves are the first to become unstable. They do so when $f''<0$. The line $f''=0$ is the chemical spinodal.

## (b) What strain does a composition field produce?

Find the displacement for any periodic $\delta c$ of zero mean, and the stresses for a plane wave.

**Solution.** A free piece of composition $c$ would have strain $\eta\,\delta c\,\delta_{ij}$. Only the departure from this strain is elastic:

$$e_{ij}=\varepsilon_{ij}-\eta\,\delta c\,\delta_{ij},\qquad \varepsilon_{ij}=\tfrac12(\partial_iu_j+\partial_ju_i).$$

With the Lamé constants

$$\lambda=\frac{E\nu}{(1+\nu)(1-2\nu)},\qquad \mu=\frac{E}{2(1+\nu)},$$

the stress is

$$\sigma_{ij}=\lambda\,\delta_{ij}e_{kk}+2\mu e_{ij}
=\lambda\,\delta_{ij}\nabla\!\cdot\mathbf u+2\mu\varepsilon_{ij}-(3\lambda+2\mu)\eta\,\delta c\,\delta_{ij}.$$

Equilibrium, $\partial_j\sigma_{ij}=0$, gives

$$(\lambda+\mu)\partial_i\nabla\!\cdot\mathbf u+\mu\nabla^2u_i=(3\lambda+2\mu)\eta\,\partial_i\delta c.$$

The right side is a gradient, so try $\mathbf u=\nabla\phi$. The left side becomes $(\lambda+2\mu)\partial_i\nabla^2\phi$. Both $\nabla^2\phi$ and $\delta c$ have zero mean, so no constant appears on integration:

$$\nabla^2\phi=\frac{3\lambda+2\mu}{\lambda+2\mu}\,\eta\,\delta c.$$

From the definitions,

$$3\lambda+2\mu=\frac{E(3\nu+1-2\nu)}{(1+\nu)(1-2\nu)}=\frac{E}{1-2\nu},\qquad
\lambda+2\mu=\frac{E(1-\nu)}{(1+\nu)(1-2\nu)},$$

and therefore

$$\nabla\!\cdot\mathbf u=\nabla^2\phi=\frac{1+\nu}{1-\nu}\,\eta\,\delta c.$$

This Poisson equation has a periodic solution for every periodic $\delta c$ of zero mean.

For a plane wave along $x$, $\phi$ depends on $x$ alone, so the one non-zero total strain is $\varepsilon_{xx}=\eta\,\delta c\,(1+\nu)/(1-\nu)$. The elastic strains are

$$e_{xx}=\frac{2\nu}{1-\nu}\eta\,\delta c,\qquad e_{yy}=e_{zz}=-\eta\,\delta c,\qquad e_{kk}=-\frac{2(1-2\nu)}{1-\nu}\eta\,\delta c.$$

The stress along the wave is

$$\sigma_{xx}=\lambda e_{kk}+2\mu e_{xx}=\frac{E\,\eta\,\delta c}{(1+\nu)(1-\nu)}(-2\nu+2\nu)=0.$$

For the transverse stresses, $e_{yy}-e_{xx}=-\eta\,\delta c\,(1+\nu)/(1-\nu)$, so

$$\sigma_{yy}=\sigma_{zz}=\sigma_{xx}+2\mu(e_{yy}-e_{xx})=-\frac{E}{1-\nu}\eta\,\delta c.$$

The layers expand or contract freely along the wave. In the two transverse directions they must match their neighbours, and this sets up equal biaxial stresses.

## (c) What is the elastic energy?

Find the mean elastic energy density. Does it depend on the arrangement of the solute-rich regions?

**Solution.** The mean energy density is

$$W=\tfrac12\langle\sigma_{ij}e_{ij}\rangle=\tfrac12\langle\sigma_{ij}\partial_ju_i\rangle-\tfrac12\eta\langle\sigma_{kk}\delta c\rangle.$$

In equilibrium $\sigma_{ij}\partial_ju_i=\partial_j(\sigma_{ij}u_i)$, whose average over a period is zero. The trace of the stress follows from part (b):

$$\sigma_{kk}=(3\lambda+2\mu)(\nabla\!\cdot\mathbf u-3\eta\,\delta c)
=\frac{E}{1-2\nu}\left(\frac{1+\nu}{1-\nu}-3\right)\eta\,\delta c
=-\frac{2E}{1-\nu}\eta\,\delta c.$$

The last step uses $(1+\nu)-3(1-\nu)=-2(1-2\nu)$. Hence

$$W=\frac{\eta^2E}{1-\nu}\langle\delta c^2\rangle.$$

No property of the field other than $\langle\delta c^2\rangle$ enters. In this isotropic model, plates, cubes and random patterns with the same mean-square composition change store the same energy. The sign of $\eta$ does not matter either.

Could the body lower $W$ by a uniform extra strain? The derivative of $W$ with respect to such a strain is the mean stress. This is zero, because the mean elastic strain is zero, so $W$ is already at its minimum.

The result was tested by minimizing the elastic energy directly for the displacements on a periodic grid of $8\times8\times8$ cells, with $E=70$ GPa and $\nu=0.34$. The ratio $W/(\eta^2\langle\delta c^2\rangle)$ came out as 106.0606 GPa both for a random field and for a cubic inclusion of $3\times3\times3$ cells. The formula gives $70/0.66=106.1$ GPa.

## (d) Where is the new limit of stability?

Combine (a) and (c). Say what happens at $k=0$, and whether a composition-dependent modulus matters.

**Solution.** For the cosine wave, $W=\eta^2EA^2/[2(1-\nu)]$. Taking out the factor $A^2/4$ leaves twice the coefficient found in (c):

$$\Delta F=\frac{A^2}{4}\left[f''+\frac{2\eta^2E}{1-\nu}+2\kappa k^2\right].$$

The factor 2 arises because a curvature is twice the coefficient of a quadratic term. Long waves are unstable when

$$f''+\frac{2\eta^2E}{1-\nu}<0.$$

Equality defines the coherent spinodal. The added term is positive, so $f''$ must be sufficiently negative before the coherent alloy becomes unstable.

Between the two spinodals the interior of the uniform alloy is stable against small coherent waves. This does not make it the state of lowest free energy: large composition changes, or separation with loss of coherency, may still lower the free energy.

The condition describes $k$ small but not zero. If the whole free body changes composition uniformly, it changes size without stress and pays no coherency energy. In this small-strain theory a composition that varies linearly across the whole free body is also stress-free, because the body simply bends. Across a thickness $h$ such a profile lowers the free energy when $f''+24\kappa/h^2<0$. The added term therefore belongs to variations on a scale small compared with the body, in its interior, and not to every difference of composition within a crystal.

If $E$ varies with $c$, or if the stress-free strain contains a term in $\delta c^2$, the elastic energy changes at third order in $\delta c$ or beyond, because it is already quadratic. The values of $E$, $\nu$ and $\eta$ at $c_0$ therefore fix the limit.

## (e) How fast do waves grow?

Let the solute flux be $-M\nabla\Phi$, where $\Phi$ is the change of free energy per unit of added $c$ and $M>0$ is the mobility. Find the growth rate and the fastest wave.

**Solution.** The displacements minimize the elastic energy, so their response adds nothing to its first variation. At fixed $\varepsilon_{ij}$, $\partial e_{ij}/\partial c=-\eta\,\delta_{ij}$, and the elastic part of $\Phi$ is

$$\Phi_{\rm el}=\sigma_{ij}\frac{\partial e_{ij}}{\partial c}=-\eta\,\sigma_{kk}=\frac{2\eta^2E}{1-\nu}\delta c.$$

The gradient energy contributes $-2\kappa\nabla^2c$, after one integration by parts. Write $\Lambda=f''+2\eta^2E/(1-\nu)$. To first order in $\delta c$, with $M$ taken at $c_0$,

$$\frac{\partial\,\delta c}{\partial t}=M\nabla^2\left(\Lambda\,\delta c-2\kappa\nabla^2\delta c\right).$$

For $\delta c\propto e^{Rt}\cos kx$, each $\nabla^2$ gives $-k^2$:

$$R(k)=-Mk^2(\Lambda+2\kappa k^2).$$

When $\Lambda<0$, waves grow for $k<k_c$, with $k_c^2=-\Lambda/(2\kappa)$. Setting $dR/d(k^2)=-M(\Lambda+4\kappa k^2)=0$ gives

$$k_m^2=-\frac{\Lambda}{4\kappa}=\frac{k_c^2}{2},\qquad R_m=-M\left(-\frac{\Lambda}{4\kappa}\right)\frac{\Lambda}{2}=\frac{M\Lambda^2}{8\kappa}.$$

Near the coherent spinodal the fastest wave becomes long and its growth slow.

For smooth profiles the equation is ordinary diffusion with coefficient $M\Lambda$. Between the spinodals this is positive although $Mf''$ is negative. A coherent composition profile of small amplitude then flattens, provided that it is narrow compared with the body and lies far from free surfaces.

## (f) What are the limits for a regular solution?

Let the chemical free energy per atom be

$$h=\Omega c(1-c)+k_BT[c\ln c+(1-c)\ln(1-c)],$$

with atomic volume $v$, so that $h=vf$. Find both spinodal temperatures. Find also $K=v\kappa$ for an fcc crystal whose mixing energy comes from nearest neighbours.

**Solution.** The first derivative is $h'=\Omega(1-2c)+k_BT\ln[c/(1-c)]$. Since $1/c+1/(1-c)=1/[c(1-c)]$,

$$h''=\frac{k_BT}{c(1-c)}-2\Omega.$$

Setting $h''=0$, and then $h''+2\eta^2Ev/(1-\nu)=0$, gives

$$T_{\rm chem}=\frac{2\Omega c(1-c)}{k_B},\qquad
T_{\rm coh}=\frac{c(1-c)}{k_B}\left[2\Omega-\frac{2\eta^2Ev}{1-\nu}\right].$$

If $\Omega$, $\eta$, $E$, $\nu$ and $v$ are taken not to vary with $c$, as in the rest of this example, both are largest at $c=\tfrac12$, where $T_{\rm chem}=\Omega/(2k_B)$ and the shift is $\eta^2Ev/[2k_B(1-\nu)]$. If $\eta^2Ev/(1-\nu)\ge\Omega$, this model has no coherent spinodal at any positive temperature.

For $K$, write the mean-field pair energy per atom as $(\Omega/12)\sum_{\mathbf d}\langle c(1-c_{\mathbf d})\rangle$, where $c_{\mathbf d}$ is the composition at the neighbour displaced by $\mathbf d$. Because $\langle c_{\mathbf d}^2\rangle=\langle c^2\rangle$,

$$\langle c(1-c_{\mathbf d})\rangle=\langle c(1-c)\rangle+\tfrac12\langle(c-c_{\mathbf d})^2\rangle.$$

For long waves, $c_{\mathbf d}-c\approx\mathbf d\cdot\nabla c$. Eight of the twelve neighbours have $d_x=\pm a/2$ and four have $d_x=0$, so $\sum d_x^2=2a^2$. The same holds for $y$ and $z$, and the cross terms cancel. The extra energy is

$$\frac{\Omega}{12}\cdot\frac12\cdot2a^2\langle|\nabla c|^2\rangle,\qquad\text{so}\qquad K=\frac{\Omega a^2}{12}.$$

## (g) How large is the effect?

Use rough values in the regime of fcc Al–Zn: chemical critical temperature 625 K, $\eta=-0.02$, $E=70$ GPa, $\nu=0.34$ and $a=0.405$ nm. Take $c_0=0.40$, and consider 590 K and 500 K.

**Solution.** The fcc cell holds four atoms, so $v=a^3/4=0.01661$ nm³. The critical temperature gives $\Omega=2k_B(625\ {\rm K})=0.1077$ eV. The added curvature is

$$\frac{2\eta^2E}{1-\nu}=2(0.02)^2(106.1\ {\rm GPa})=0.08485\ {\rm GPa},$$

or, multiplied by $v$, 0.008795 eV per atom.

At $c_0$, $c(1-c)=0.24$. The chemical limit is $4(625)(0.24)=600$ K. Strain lowers it by $0.24(0.008795\ {\rm eV})/k_B=24.5$ K, to 575.5 K. At $c=\tfrac12$ the shift is 25.5 K, from 625 K to 599.5 K.

At 590 K the chemical curvature is $-0.00359$ eV per atom, but the coherent curvature is $+0.0052$ eV. Small coherent waves in the interior decay, although without strain the long ones would grow.

At 500 K the two curvatures are $-0.0359$ and $-0.0271$ eV, so the alloy is unstable in either description. On the solute-poor side, the limiting composition at this temperature moves from 0.276 to 0.296.

With $K=0.00147$ eV nm², the fastest wavelength at 500 K is

$$\lambda_m=2\pi\sqrt{\frac{4K}{0.0271\ {\rm eV}}}=2.93\ {\rm nm},$$

compared with 2.54 nm without strain. At equal mobility, the peak growth rate is $(0.0271/0.0359)^2=0.57$ of the strain-free value. Strain thus makes the pattern coarser and slower to form. Integrating the nonlinear diffusion equation at 500 K from an amplitude of $10^{-4}$ reproduced the predicted peak rate to within two parts in $10^4$.

## (h) When do these numbers fail?

First find the added curvature for a free plate much thinner than the wavelength, with the wave running in its plane. Then compare the model with the real alloy.

**Solution.** Let the wave run along $x$ and the plate normal be $z$. The free faces make $\sigma_{zz}=0$ through the thin plate. Equilibrium makes $\sigma_{xx}$ constant, and the absence of load makes that constant zero. Along $y$, neighbouring strips must still match, so $e_{yy}=-\eta\,\delta c$. The stress is uniaxial, $\sigma_{yy}=-E\eta\,\delta c$, and the energy density is $\tfrac12\eta^2E\,\delta c^2$. The added curvature is therefore

$$\eta^2E,$$

which is $(1-\nu)/2=0.33$ of the bulk value. For waves uniform through the thickness, the shift at $c_0$ falls to 8.08 K and the limit rises to 591.9 K. This is the limit of the plate only if it is thinner than about 3 nm. A profile nearly linear through the thickness bends the plate with almost no stress and is opposed mainly by the gradient energy; its limit is about 597 K for a 5 nm plate and 599 K for a 10 nm plate. At 590 K the model thus makes the interior of a large crystal stable and a sufficiently thin free plate unstable to long enough waves. A thick body has similar freedom near a free surface. For $\delta c\propto e^{-kz}\cos kx$, with $z$ now the depth below the surface, the added curvature is again $\eta^2E$, so long waves confined to the surface can also grow at 590 K. A film bonded to a substrate is not free in this sense.

**The real alloy.** Aluminium is only weakly anisotropic. If the alloy is similar, the isotropic formula is a reasonable first estimate. With rough cubic constants for aluminium, $C_{11}=107$, $C_{12}=61$ and $C_{44}=28$ GPa, the shift at $c_0$ is 22.7 K for waves along [100] and 26.1 K along [111]. The softer [100] direction becomes unstable first on cooling. An assumed 20% loss of modulus on heating reduces the isotropic shift to 19.6 K. The real miscibility gap is asymmetric, and at 500 K the zinc-rich equilibrium phase is hcp. The model omits both features, so its temperatures are not predictions of the measured phase diagram.

Thermal fluctuations are a more serious limitation. In the Gaussian approximation each wave carries energy $k_BT/2$, which gives

$$\langle\delta c^2\rangle=v\int\frac{d^3k}{(2\pi)^3}\frac{k_BT}{v\Lambda+2Kk^2}.$$

At 590 K, counting wavelengths above 2.93 nm, the root-mean-square fluctuation is 0.11. The value depends strongly on this cutoff: it is 0.02 for 10 nm, 0.06 for 5 nm and 0.15 for 2.07 nm. The coherent limit lies only 0.037 away in composition. The sharp spinodal is thus a mean-field idealization, and near it the real change of behaviour should be gradual. This estimate does not say how far fluctuations move the limit. The effect can be large for short-range interactions. Without strain, the nearest-neighbour fcc lattice model with this $\Omega$ has its critical point near 510 K, about 0.82 of the mean-field 625 K, so $\Omega$ and $K$ here are fitted mean-field parameters.

Two other assumptions hold better at 500 K. For the fastest wave along [100], the pair energy on the lattice is 0.984 of the gradient formula. For an amplitude of 0.1, the peak stress is $(106.1\ {\rm GPa})(0.02)(0.1)=212$ MPa. The misfit between crest and trough is $0.02\times0.2=0.004$, which would call for one dislocation per $(a/\sqrt2)/0.004=71.6$ nm. Leaving out numerical factors, one dislocation would save an energy per length of $E(0.004)\,b\lambda_m$, with $b=a/\sqrt2$, and would cost $Eb^2$. The ratio of saving to cost is then $\lambda_m/(71.6\ {\rm nm})$, which is small, so this rough estimate favours coherency in the early stage. Larger, well-separated regions may lose it, and the coherent formula then no longer applies. The remaining values are in the numerical output.

## Computed results

```
Chemical critical temperature (input): 625 K
Misfit coefficient eta (input): -0.02
Young modulus (input): 70 GPa
Poisson ratio (input): 0.34
Lattice parameter (input): 0.405 nm
Solute fraction c0 (input): 0.4
Upper hold temperature (input): 590 K
Lower ageing temperature (input): 500 K
Atomic volume: 0.01661 nm^3
Regular-solution energy Omega: 0.1077 eV/atom
Biaxial modulus E/(1-nu): 106.1 GPa
Grid minimization, random field: 106.0606 GPa
Grid minimization, cubic inclusion: 106.0606 GPa
Added curvature 2 eta^2 E/(1-nu): 0.08485 GPa
Added curvature per atom: 0.008795 eV/atom
Coherent critical temperature: 599.5 K
Shift of critical temperature: 25.5 K
Chemical limit at c0: 600 K
Coherent limit at c0: 575.5 K
Coherent limit at c0 from root search: 575.5 K
Shift at c0: 24.5 K
Chemical curvature at upper hold: -0.00359 eV/atom
Coherent curvature at upper hold: 0.0052 eV/atom
Chemical curvature at lower ageing: -0.0359 eV/atom
Coherent curvature at lower ageing: -0.0271 eV/atom
Chemical limit composition, lower ageing: 0.276
Coherent limit composition, lower ageing: 0.296
Gradient coefficient per atom: 0.00147 eV nm^2
Cutoff wavelength, coherent: 2.07 nm
Cutoff wavelength without strain: 1.8 nm
Fastest wavelength, coherent: 2.93 nm
Fastest wavelength without strain: 2.54 nm
Peak growth rate, with/without strain: 0.57
Simulated/predicted peak growth rate: 1
Cubic constant C11 (input): 107 GPa
Cubic constant C12 (input): 61 GPa
Cubic constant C44 (input): 28 GPa
Cubic elastic modulus for [100] wave: 98.45 GPa
Cubic elastic modulus for [111] wave: 112.8 GPa
Shift at c0 for [100] wave: 22.7 K
Shift at c0 for [111] wave: 26.1 K
Modulus loss on heating (input): 20 %
Shift at c0 with softened modulus: 19.6 K
Thin-plate limit at c0: 591.9 K
Thin-plate shift at c0: 8.08 K
Lattice/gradient energy, fastest [100] wave: 0.984
RMS composition fluctuation at upper hold: 0.11
Composition distance to coherent limit there: 0.037
Wave amplitude for stress (input): 0.1
Peak coherency stress: 212 MPa
Misfit-dislocation spacing, crest to trough: 71.6 nm
```
